# Why the root-3 surface of Si-terminated SiC(0001) is a Mott insulator: test program

```python
"""
Why the Si-terminated SiC(0001) root-3 surface is insulating.
Result under test: for one electron per site on a triangular lattice,
  gap = E(N+1) + E(N-1) - 2 E(N) = U - c t  to first order in t/U, 9 <= c <= 12,
while the band width is W = 9 t.  U: on-site repulsion, t: hopping,
V(R): repulsion between sites, d: height of the charge above the dielectric,
eps: dielectric constant, beta = (eps-1)/(eps+1).
Cluster energies are in units of t; printed energies are in eV, lengths in nm.
"""
from itertools import combinations, product
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize
from scipy.special import erfc, j0
from pyscf import gto, scf, dft

NEIGHBOURS = [(1, 0), (0, 1), (1, -1)]


def torus_bonds(L):
    return [(i * L + j, ((i + a) % L) * L + (j + b) % L)
            for i in range(L) for j in range(L) for a, b in NEIGHBOURS]


def one_spin(n_sites, n_el, bonds):
    """Basis of one spin species and its hopping matrix, with fermion signs."""
    states = [sum(1 << i for i in c) for c in combinations(range(n_sites), n_el)]
    index = {s: k for k, s in enumerate(states)}
    rows, cols, vals = [], [], []
    for s in states:
        for p, q in bonds:
            for i, j in ((p, q), (q, p)):
                if (s >> j) & 1 and not (s >> i) & 1:
                    lo, hi = min(i, j), max(i, j)
                    between = sum((s >> m) & 1 for m in range(lo + 1, hi))
                    rows.append(index[s ^ (1 << i) ^ (1 << j)])
                    cols.append(index[s])
                    vals.append(-1.0 if between % 2 == 0 else 1.0)
    n = len(states)
    return np.array(states), sp.csr_matrix((vals, (rows, cols)), shape=(n, n))


def sector(n_sites, n_up, n_dn, bonds):
    """Kinetic matrix and number of doubly occupied sites of each state."""
    su, tu = one_spin(n_sites, n_up, bonds)
    sd, td = one_spin(n_sites, n_dn, bonds)
    kinetic = sp.kron(tu, sp.identity(len(sd))) + sp.kron(sp.identity(len(su)), td)
    both = su[:, None] & sd[None, :]
    doubles = sum((both >> i) & 1 for i in range(n_sites)).ravel()
    return sp.csr_matrix(kinetic), doubles.astype(float)


def dense_lowest(sec, u):
    return np.linalg.eigvalsh(sec[0].toarray() + np.diag(u * sec[1]))[0]


def lanczos_lowest(sec, u, max_steps=1600):
    """Lowest eigenvalue; repeated copies of it do no harm."""
    h = sp.csr_matrix(sec[0] + sp.diags(u * sec[1]))
    v = np.random.default_rng(7).normal(size=h.shape[0])
    v /= np.linalg.norm(v)
    old, b = np.zeros_like(v), 0.0
    alpha, beta_l, last = [], [], np.inf
    for step in range(1, max_steps + 1):
        w = h @ v - b * old
        a = w @ v
        w -= a * v
        alpha.append(a)
        b = np.linalg.norm(w)
        if b < 1e-8:
            break
        if step % 100 == 0:
            e = eigh_tridiagonal(np.array(alpha), np.array(beta_l),
                                 select='i', select_range=(0, 0))[0][0]
            if step >= 200 and abs(e - last) < 1e-9:
                return e
            last = e
        beta_l.append(b)
        old, v = v, w / b
    m = len(alpha)
    return eigh_tridiagonal(np.array(alpha), np.array(beta_l[:m - 1]),
                            select='i', select_range=(0, 0))[0][0]


def projected(sec, n_double):
    keep = np.flatnonzero(sec[1] == n_double)
    return sec[0][keep][:, keep].toarray()


# ---------------- rough inputs of the example ----------------
a_sic, W, U, eps, d = 0.308, 0.35, 2.0, 9.7, 0.10
t = W / 9
a = np.sqrt(3) * a_sic
cell_area = np.sqrt(3) / 2 * a**2
e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9
kB = const.k / const.e
left_over = 3 * 1 + 4 - 3 * 2
assert left_over == 1

# ---------------- band picture ----------------
hop = np.zeros((144, 144))
for i, j in torus_bonds(12):
    hop[i, j] -= 1
    hop[j, i] -= 1
levels = np.linalg.eigvalsh(hop)
assert abs(levels[0] + 6) < 1e-9 and abs(levels[-1] - 3) < 1e-9
ph = 2 * np.pi * (np.arange(600) + 0.5) / 600
p1, p2 = np.meshgrid(ph, ph)
band = np.sort((-2 * (np.cos(p1) + np.cos(p2) + np.cos(p1 - p2))).ravel())
half = band.size // 2
fermi = band[half]
e0 = 2 * band[:half].sum() / band.size
dos = 2 * np.mean(abs(band - fermi) < 0.1) / 0.2
assert dos > 0.05
u_cross = 4 * abs(e0)
dimer = sector(2, 1, 1, [(0, 1)])
vec = np.linalg.eigh(dimer[0].toarray())[1][:, 0]
assert abs(vec**2 @ dimer[1] / 2 - 0.25) < 1e-12

# ---------------- nine-site cluster ----------------
bonds9 = torus_bonds(3)
sec_n, sec_minus, sec_plus = (sector(9, *s, bonds9) for s in ((5, 4), (4, 4), (5, 5)))
u_real = U / t
polar = (dense_lowest(sector(9, 9, 1, bonds9), u_real)
         + dense_lowest(sector(9, 8, 0, bonds9), u_real)
         - 2 * dense_lowest(sector(9, 9, 0, bonds9), u_real))
assert abs(polar - (u_real - 9)) < 1e-8

assert abs(projected(sec_n, 0)).max() == 0
hole, doublon = projected(sec_minus, 0), projected(sec_plus, 1)
assert abs(hole).sum(1).max() <= 6 and abs(doublon).sum(1).max() <= 6
e_hole, e_doublon = np.linalg.eigvalsh(hole)[0], np.linalg.eigvalsh(doublon)[0]
c9 = -(e_hole + e_doublon)
assert 9 - 1e-9 <= c9 <= 12 + 1e-9

cluster = {}
for u_ev in (0.0, 0.35, 0.70, U):
    u = u_ev / t
    en, em, ep = (lanczos_lowest(s, u) for s in (sec_n, sec_minus, sec_plus))
    cluster[u_ev] = (ep + em - 2 * en, en, ep + em)
    assert cluster[u_ev][0] <= u - 9 - 2 * en + 1e-6
gaps = [g[0] for g in cluster.values()]
assert abs(gaps[0]) < 1e-6 and np.all(np.diff(gaps) > 0)
gap, e_n, gap_hot = cluster[U]
assert gap >= u_real - 12
assert gap_hot >= u_real - 15
step_u = 0.02 * u_real
double_occ = (lanczos_lowest(sec_n, u_real + step_u)
              - lanczos_lowest(sec_n, u_real - step_u)) / (2 * step_u) / 9
assert 0 < double_occ < 0.05

# ---------------- first-order law on a six-site patch ----------------
sites = [(i, j) for i in range(3) for j in range(3 - i)]
patch = [(sites.index(s), sites.index((s[0] + x, s[1] + y)))
         for s in sites for x, y in NEIGHBOURS if (s[0] + x, s[1] + y) in sites]
pn, pm, pp = (sector(6, *s, patch) for s in ((3, 3), (3, 2), (4, 3)))
c6 = -(np.linalg.eigvalsh(projected(pm, 0))[0] + np.linalg.eigvalsh(projected(pp, 1))[0])
big = 1e4
gap6 = dense_lowest(pp, big) + dense_lowest(pm, big) - 2 * dense_lowest(pn, big)
assert abs(gap6 - (big - c6)) < 100 / big      # second-order terms scale as 1/U
assert abs(lanczos_lowest(pn, 20.0) - dense_lowest(pn, 20.0)) < 1e-7

# ---------------- dielectric half-space ----------------
beta = (eps - 1) / (eps + 1)


def induced(R):
    """Induced potential from matching at the boundary, wave by wave."""
    def wave(k):
        s = np.exp(-k * d)
        amp = np.linalg.solve([[1, -1], [-1, -eps]], [-s, -s])[0]
        return amp * s * j0(k * R)
    return quad(wave, 0, 150, limit=400)[0]


for R in (0.0, a):
    assert abs(induced(R) + beta / np.hypot(R, 2 * d)) < 1e-5


def V(R):
    return e2 * (1 / R - beta / np.hypot(R, 2 * d))


V1 = V(a)
J_exact = -dense_lowest(dimer, (U - V1) / t) * t
J = 4 * t**2 / (U - V1)
assert abs(J / J_exact - 1) < 0.01

# ---------------- silicon hybrid: origin of U ----------------
mol = gto.M(atom='Si 0 0 0', basis='cc-pvdz', spin=0, verbose=0)
mf = scf.addons.frac_occ(scf.RHF(mol))
mf.kernel()
assert mf.converged
assert np.allclose(np.asarray(mf.mo_occ)[6:9], 2 / 3, atol=1e-6)
hyb = 0.5 * mf.mo_coeff[:, 5] + np.sqrt(3) / 2 * mf.mo_coeff[:, 6]
dens = np.outer(hyb, hyb)
hartree = const.physical_constants['Hartree energy in eV'][0]
bohr = const.physical_constants['Bohr radius'][0] * 1e9
U_bare = hartree * np.einsum('ij,ijkl,kl->', dens, mol.intor('int2e'), dens)
grid = dft.gen_grid.Grids(mol)
grid.level = 1
grid.build()
rho = (dft.numint.eval_ao(mol, grid.coords) @ hyb)**2
pot = np.einsum('gij,ij->g', mol.intor('int1e_grids', grids=grid.coords), dens)
assert abs(hartree * np.sum(grid.weights * rho * pot) / U_bare - 1) < 2e-3
lobe = bohr * np.linalg.norm(np.einsum('xij,ij->x', mol.intor('int1e_r'), dens))
image = beta * e2 / (2 * d)
U_local = U_bare - image
w_ad, r_bond = 0.7, 0.25
w_rest = 1 - w_ad
U_spread = (w_ad**2 * U_bare + 2 * w_ad * w_rest * e2 / r_bond
            + w_rest**2 * (U_bare / 3 + 2 / 3 * e2 / a_sic) - image)
assert U_local > W and U_spread > W

# ---------------- stability against charge order ----------------
patterns = np.array(list(product((-1, 0, 1), repeat=9)))
patterns = patterns[np.any(patterns != 0, axis=1)]
pair_sum = sum(patterns[:, i] * patterns[:, j] for i, j in bonds9)
assert abs((pair_sum / (patterns**2).sum(1)).min() + 1.5) < 1e-12

m1, m2 = (x.ravel() for x in np.meshgrid(np.arange(-100, 101), np.arange(-100, 101)))
off = (m1 != 0) | (m2 != 0)
m1, m2 = m1[off], m2[off]
dist = a * np.sqrt(m1**2 + m2**2 + m1 * m2)
weight = V(dist) * np.exp(-(dist / (25 * a))**2)
V_k = np.array([[weight @ np.cos(2 * np.pi * (f * m1 + g * m2) / 12)
                 for g in range(12)] for f in range(12)])
V_min = V_k.min()
assert abs(V_min - V_k[4, 8]) < 1e-6
# the same sum at the zone corner by splitting into direct and reciprocal parts
recip = 2 * np.pi * np.linalg.inv(a * np.array([[1, 0], [0.5, np.sqrt(3) / 2]])).T
Q = np.array([np.linalg.norm((np.array([i + 1 / 3, j + 2 / 3])) @ recip)
              for i in range(-9, 10) for j in range(-9, 10)])
eta = 2 / a
near = dist < 6 * a
direct = np.sum(np.cos(2 * np.pi * (m1 + 2 * m2)[near] / 3)
                * erfc(eta * dist[near]) / dist[near])
direct += 2 * np.pi / cell_area * np.sum(erfc(Q / (2 * eta)) / Q) - 2 * eta / np.sqrt(np.pi)
mirror = 2 * np.pi / cell_area * np.sum(np.exp(-2 * d * Q) / Q) - 1 / (2 * d)
assert abs(e2 * (direct - beta * mirror) / V_min - 1) < 0.01
order_cost = U + V_min
assert order_cost > 0

# ---------------- sizes of neglected effects ----------------
F, K = 10.0, 1000.0
relax = F**2 / K
pair = minimize(lambda x: 0.5 * K * (x[0]**2 + x[1]**2) / 1e4 - F * (x[0] - x[1]) / 1e2,
                [0.0, 0.0])
assert abs(pair.fun + relax) < 1e-6
t2_ratio = 0.2
t2_shift = 2 * 6 * t2_ratio * t
N_d, bend = 1e18, 1.0
sheet = np.sqrt(2 * eps * const.epsilon_0 * N_d * 1e6 * bend / const.e)
depth = sheet / (N_d * 1e6)
drop = quad(lambda x: const.e * N_d * 1e6 * x / (eps * const.epsilon_0), 0, depth)[0]
assert abs(drop / bend - 1) < 1e-9
doping = sheet * cell_area * 1e-18
gap_ev = gap * t
assert gap_ev > 10 * J and relax + t2_shift < gap_ev

# ---------------- output ----------------
print(f"SiC lattice constant (rough input)    {a_sic:.3f} nm")
print(f"adatom spacing                        {a:.3f} nm")
print(f"cell area                             {cell_area:.4f} nm2")
print(f"electrons left per cell               {left_over}")
print(f"band width W (rough input)            {W:.2f} eV")
print(f"repulsion U (rough input)             {U:.2f} eV")
print(f"hopping t = W/9                       {t:.4f} eV")
print(f"U/W                                   {U / W:.2f}")
print(f"U/t                                   {u_real:.2f}")
print(f"Fermi level from band centre of mass  {fermi:.3f} t")
print(f"density of states at Fermi level      {dos / t:.2f} per eV per cell")
print(f"Fermi-sea band energy e0 per site     {e0:.3f} t")
print(f"crossing 4|e0| of trial states        {u_cross:.2f} t = {u_cross * t:.3f} eV")
print(f"polarised gap U-W                     {polar * t:.3f} eV")
print(f"first-order lower limit U-12t         {U - 12 * t:.3f} eV")
print(f"nine sites: hole kinetic energy       {e_hole:.3f} t")
print(f"nine sites: doublon kinetic energy    {e_doublon:.3f} t")
print(f"nine sites: c                         {c9:.3f}")
print(f"nine sites: U-ct                      {U - c9 * t:.3f} eV")
for u_ev, g in cluster.items():
    print(f"nine-site gap at U = {u_ev:.2f} eV          {abs(g[0] * t):.3f} eV")
print(f"nine-site E(N) at U = 2 eV            {e_n * t:.4f} eV")
print(f"gap from fully polarised N state      {gap_hot * t:.3f} eV")
print(f"double occupancy per site, U = 2 eV   {double_occ:.5f}")
print(f"six-site patch: c                     {c6:.4f}")
print(f"six-site patch: U-gap at U = 1e4 t    {big - gap6:.4f} t")
print(f"dielectric constant (rough input)     {eps:.1f}")
print(f"image distance d (input)              {d:.2f} nm")
print(f"image factor beta                     {beta:.3f}")
print(f"Si hybrid self-repulsion, bare        {U_bare:.2f} eV")
print(f"outward shift of hybrid charge        {lobe:.3f} nm")
print(f"image reduction                       {image:.2f} eV")
print(f"screened U, hybrid on adatom only     {U_local:.2f} eV")
print(f"adatom weight, bond length (inputs)   {w_ad:.1f}, {r_bond:.2f} nm")
print(f"screened U, spread into back bonds    {U_spread:.2f} eV")
print(f"neighbour repulsion V1                {V1:.3f} eV")
print(f"neighbouring pair cost U-V1           {U - V1:.3f} eV")
print(f"exchange J                            {J * 1e3:.2f} meV")
print(f"J/kB                                  {J / kB:.0f} K")
print(f"lowest V(k), at zone corner           {V_min:.2f} eV")
print(f"charge-order cost U+V(k)              {order_cost:.2f} eV")
print(f"relaxation inputs F, K                {F:.0f} eV/nm, {K:.0f} eV/nm2")
print(f"relaxation lowering F^2/K             {relax:.2f} eV")
print(f"second-neighbour hopping (input)      {t2_ratio:.1f} t")
print(f"its largest lowering of the gap       {t2_shift:.3f} eV")
print(f"donors, band bending (inputs)         {N_d:.0e} cm-3, {bend:.1f} V")
print(f"transferred sheet density             {sheet * 1e-4:.2e} cm-2")
print(f"transferred electrons per cell        {doping:.4f}")
for T in (300, 1200):
    print(f"kT and exp(-gap/2kT) at {T:4d} K        {kB * T:.4f} eV, "
          f"{np.exp(-gap_ev / (2 * kB * T)):.1e}")
print("every check passed")
```

Printed output:

```
SiC lattice constant (rough input)    0.308 nm
adatom spacing                        0.533 nm
cell area                             0.2465 nm2
electrons left per cell               1
band width W (rough input)            0.35 eV
repulsion U (rough input)             2.00 eV
hopping t = W/9                       0.0389 eV
U/W                                   5.71
U/t                                   51.43
Fermi level from band centre of mass  0.835 t
density of states at Fermi level      7.21 per eV per cell
Fermi-sea band energy e0 per site     -1.977 t
crossing 4|e0| of trial states        7.91 t = 0.307 eV
polarised gap U-W                     1.650 eV
first-order lower limit U-12t         1.533 eV
nine sites: hole kinetic energy       -4.000 t
nine sites: doublon kinetic energy    -6.000 t
nine sites: c                         10.000
nine sites: U-ct                      1.611 eV
nine-site gap at U = 0.00 eV          0.000 eV
nine-site gap at U = 0.35 eV          0.115 eV
nine-site gap at U = 0.70 eV          0.410 eV
nine-site gap at U = 2.00 eV          1.647 eV
nine-site E(N) at U = 2 eV            -0.0359 eV
gap from fully polarised N state      1.575 eV
double occupancy per site, U = 2 eV   0.00195
six-site patch: c                     5.9762
six-site patch: U-gap at U = 1e4 t    5.9744 t
dielectric constant (rough input)     9.7
image distance d (input)              0.10 nm
image factor beta                     0.813
Si hybrid self-repulsion, bare        10.86 eV
outward shift of hybrid charge        0.062 nm
image reduction                       5.85 eV
screened U, hybrid on adatom only     5.01 eV
adatom weight, bond length (inputs)   0.7, 0.25 nm
screened U, spread into back bonds    2.49 eV
neighbour repulsion V1                0.644 eV
neighbouring pair cost U-V1           1.356 eV
exchange J                            4.46 meV
J/kB                                  52 K
lowest V(k), at zone corner           -1.10 eV
charge-order cost U+V(k)              0.90 eV
relaxation inputs F, K                10 eV/nm, 1000 eV/nm2
relaxation lowering F^2/K             0.10 eV
second-neighbour hopping (input)      0.2 t
its largest lowering of the gap       0.093 eV
donors, band bending (inputs)         1e+18 cm-3, 1.0 V
transferred sheet density             3.27e+12 cm-2
transferred electrons per cell        0.0081
kT and exp(-gap/2kT) at  300 K        0.0259 eV, 1.5e-14
kT and exp(-gap/2kT) at 1200 K        0.1034 eV, 3.5e-04
every check passed
```
